# Field energy of a uniformly doped depletion layer: verification in Python

```python
"""Field energy of a uniformly doped depletion layer at a metal contact.

Result under test: U = Q V / 3, where per unit area
  U = field energy, Q = donor charge = N W, V = total band bending,
  N = donor density, W = depletion width, kappa = relative permittivity.
Atomic units inside (e = hbar = m_e = 1, Poisson factor 4 pi / kappa);
engineering units in the printed output. Metal at x = 0.
Material inputs are rough typical values for NiSi on n-type silicon.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, solve_ivp, quad
from scipy.optimize import brentq

hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
bohr_m = sc.physical_constants["Bohr radius"][0]
bohr_nm = bohr_m * 1e9
bohr_cm = bohr_m * 1e2
field_mvcm = hartree_ev / bohr_cm / 1e6
charge_uc = sc.e / bohr_cm**2 * 1e6          # microcoulomb per cm^2
energy_uj = charge_uc * hartree_ev           # microjoule per cm^2
boltzmann_ev = sc.k / sc.e

# Rough typical inputs
kappa = 11.7
doping_cm3 = 1e17
barrier_ev = 0.65
reverse_v = 2.0
temperature = 300.0
hot_temperature = 400.0
dos_mass_e, dos_mass_h, light_mass = 1.08, 1.0, 0.19
gap_ev, donor_depth_ev, breakdown_mvcm = 1.12, 0.045, 0.6
N = doping_cm3 * bohr_cm**3


def band_density(mass, temp):
    """Effective density of states of a parabolic band, atomic units."""
    kt = boltzmann_ev * temp / hartree_ev
    return 2 * (mass * kt / (2 * np.pi))**1.5


def total_bending(temp, bias):
    """Band bending in eV: barrier minus bulk Fermi depth plus bias."""
    fermi_depth = boltzmann_ev * temp * np.log(band_density(dos_mass_e, temp) / N)
    return barrier_ev - fermi_depth + bias


def layer(depleted, spacer=0.0):
    """Electrostatics from cell charges: undoped spacer, then donors."""
    edges = np.concatenate([np.linspace(0, spacer, 201),
                            spacer + np.linspace(0, depleted, 1001)[1:]])
    cell = np.diff(edges)
    donors = N * cell * (edges[1:] > spacer)
    field = 4 * np.pi / kappa * np.append(np.cumsum(donors[::-1])[::-1], 0)
    drop = 0.5 * (field[1:] + field[:-1]) * cell
    local = np.append(np.cumsum(drop[::-1])[::-1], 0)
    energy = kappa / (8 * np.pi) * trapezoid(field**2, edges)
    return SimpleNamespace(Q=donors.sum(), V=local[0], U=energy, field=field,
                           local=local, donors=donors)


def width_for(bending, spacer=0.0):
    """Depleted thickness that gives the wanted total bending."""
    return brentq(lambda w: layer(w, spacer).V - bending, 1.0, 1e5,
                  xtol=1e-9, rtol=1e-12)


def charging_work(depleted, spacer=0.0):
    """Integral of V dQ as the layer is uncovered step by step."""
    states = [layer(w, spacer) for w in np.linspace(0, depleted, 401)]
    return trapezoid([s.V for s in states], [s.Q for s in states])


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Depletion layer at both biases: numerical layers against formulas
results = []
for bias in (0.0, reverse_v):
    V = total_bending(temperature, bias) / hartree_ev
    W = width_for(V)
    s = layer(W)
    assert close(W, np.sqrt(kappa * V / (2 * np.pi * N)), 1e-8)
    assert close(s.V, 2 * np.pi * s.Q**2 / (kappa * N), 1e-8)
    assert close(s.field[0], 4 * np.pi * N * W / kappa, 1e-8)
    work = charging_work(W)
    # trapezoid error of a parabola on 400 steps is about 3e-6
    assert close(s.U, s.Q * s.V / 3, 1e-5)
    assert close(work, s.Q * s.V / 3, 1e-5)
    lo, hi = layer(W * 0.999), layer(W * 1.001)
    C = (hi.Q - lo.Q) / (hi.V - lo.V)
    assert close(C, kappa / (4 * np.pi * W), 1e-5)
    assert close(0.5 * C * V**2, s.Q * V / 4, 1e-5)
    results.append(SimpleNamespace(bias=bias, V=V, W=W, s=s, C=C, work=work))
zero, rev = results
W, V, s = rev.W, rev.V, rev.s
half = layer(W / 2)
assert close(half.V / V, 0.25, 1e-6)
assert close(rev.s.U / zero.s.U, (rev.V / zero.V)**1.5, 1e-6)

# Coulomb energy summed over all pairs of charged sheets
sheets = 400
position = np.append(0.0, (np.arange(sheets) + 0.5) * W / sheets)
sheet_charge = np.append(-N * W, np.full(sheets, N * W / sheets))
distance = np.abs(position[:, None] - position[None, :])
pair_energy = -np.pi / kappa * sheet_charge @ distance @ sheet_charge
assert close(pair_energy, s.Q * V / 3, 1e-5)   # missing self terms: 3e-6

# Mean local bending seen by the donors
mean_local = np.sum(s.donors * 0.5 * (s.local[1:] + s.local[:-1])) / s.Q
assert close(mean_local, V / 3, 1e-5)

# Undoped spacer: share of QV moves from one third towards one half
spacer_shares = []
for ratio in (0.0, 1.0, 10.0):
    p = layer(W, ratio * W)
    share = p.U / (p.Q * p.V)
    assert close(share, 0.5 * (ratio + 1 / 3) / (ratio + 1 / 2), 1e-5)
    assert close(charging_work(W, ratio * W), p.U, 1e-5)
    spacer_shares.append((ratio, share))

# Field at a given local bending equals surface field of a smaller layer,
# for uniform doping only
inner = 700
small = layer(width_for(s.local[inner]))
assert close(small.field[0], s.field[inner], 1e-6)
spaced = layer(W, W)
small_spaced = layer(width_for(spaced.local[inner], W), W)
assert small_spaced.field[0] < 0.9 * spaced.field[inner]


def electron_tail(u_end):
    """Poisson-Boltzmann layer, u = local bending / kT, lengths in Debye units.
    Returns shares of QV: field energy, electron-gas free energy, work."""
    def rhs(x, y):
        u, slope = y[:2]
        rho = -np.expm1(-u)
        return [slope, rho, slope**2 / 2, rho - u * np.exp(-u), u * rho]

    def reached(x, y):
        return y[0] - u_end
    reached.terminal = True
    start = 1e-6
    sol = solve_ivp(rhs, (0, 100), [start, start, 0, 0, 0], method="DOP853",
                    events=reached, rtol=1e-10, atol=1e-13)
    u, q, field_part, gas_part, work_part = sol.y_events[0][0]
    assert close(q, np.sqrt(2 * (u - 1 + np.exp(-u))), 1e-5)
    assert close(field_part + gas_part, work_part, 1e-5)
    shares = np.array([field_part, gas_part, work_part]) / (u * q)
    # next term of the expansion is of order (kT/V)^(3/2)
    assert abs(shares[0] - (1 - 1 / u) / 3) < u**-1.5
    assert abs(shares[2] - (1 / 3 + 2 / (3 * u))) < u**-1.5
    return shares


tails = []
for temp in (temperature, hot_temperature):
    for bias in (0.0, reverse_v):
        bend = total_bending(temp, bias)
        tails.append((temp, bias, bend,
                      electron_tail(bend / (boltzmann_ev * temp))))

# Sizes of neglected effects
kt_ev = boltzmann_ev * temperature
peak = s.field[0]
x = np.geomspace(1, 1e3, 200001)
image_energy = 1 / (4 * kappa * x) + peak * x
lowering = image_energy.min()
assert close(lowering, np.sqrt(peak / kappa), 1e-6)
image_position = x[image_energy.argmin()]
barrier = barrier_ev / hartree_ev
exit_point = W * (1 - np.sqrt(1 - barrier / V))
wkb = 2 * quad(lambda z: np.sqrt(2 * light_mass * max(
    barrier - V * (1 - (1 - z / W)**2), 0.0)), 0, exit_point)[0]
e00_ev = 0.5 * np.sqrt(4 * np.pi * N / (light_mass * kappa)) * hartree_ev
Nc = band_density(dos_mass_e, temperature)
Nv = band_density(dos_mass_h, temperature)
holes = Nv * np.exp(-(gap_ev - barrier_ev) / kt_ev)
mass_action = Nc / 2 * np.exp(-donor_depth_ev / kt_ev)
free = 0.5 * (-mass_action + np.sqrt(mass_action**2 + 4 * mass_action * N))

print("Inputs (rough typical values, NiSi on n-type Si)")
print(f"relative permittivity {kappa}; doping {doping_cm3:.1e} cm^-3")
print(f"barrier {barrier_ev} eV; temperature {temperature:.0f} K; kT {kt_ev:.4f} eV")
print(f"density-of-states masses: electron {dos_mass_e}, hole {dos_mass_h} m_e")
print(f"conduction-band density of states {Nc / bohr_cm**3:.2e} cm^-3")
print(f"bulk Fermi level below band edge {kt_ev * np.log(Nc / N):.4f} eV")
for r in results:
    qv = r.s.Q * r.V * energy_uj
    print(f"--- reverse bias {r.bias:.1f} V")
    print(f"band bending V {r.V * hartree_ev:.4f} eV")
    print(f"depletion width W {r.W * bohr_nm:.2f} nm")
    print(f"peak field {r.s.field[0] * field_mvcm:.4f} MV/cm")
    print(f"charge Q {r.s.Q * charge_uc:.4f} uC/cm2")
    print(f"product QV {qv:.5f} uJ/cm2")
    print(f"field energy U {r.s.U * energy_uj:.5f} uJ/cm2")
    print(f"charging work, integral V dQ {r.work * energy_uj:.5f} uJ/cm2")
    print(f"share U/(QV) {r.s.U / (r.s.Q * r.V):.5f}")
    print(f"energy per transferred electron {r.s.U / r.s.Q * hartree_ev:.4f} eV")
    print(f"wrong estimate QV/2 {qv / 2:.5f} uJ/cm2")
    print(f"differential capacitance {r.C * charge_uc / hartree_ev:.5f} uF/cm2")
    print(f"wrong estimate CV^2/2 {0.5 * r.C * r.V**2 * energy_uj:.5f} uJ/cm2")
print("--- further checks at reverse bias")
print(f"energy ratio, reverse to zero bias {rev.s.U / zero.s.U:.3f}")
print(f"bending at half the final charge {half.V * hartree_ev:.4f} eV")
print(f"sheet-pair Coulomb energy {pair_energy * energy_uj:.5f} uJ/cm2")
print(f"mean local bending at donors {mean_local * hartree_ev:.4f} eV")
for ratio, share in spacer_shares:
    print(f"spacer/depleted thickness {ratio:.0f}: U/(QV) {share:.4f}")
print("--- neglected effects (reverse bias unless stated)")
for temp, bias, bend, sh in tails:
    print(f"tail {temp:.0f} K, {bias:.0f} V bias, V {bend:.3f} eV: shares of QV: "
          f"field {sh[0]:.4f}, gas {sh[1]:.4f}, work {sh[2]:.4f}")
print(f"peak field / rough breakdown field of {breakdown_mvcm} MV/cm: "
      f"{peak * field_mvcm / breakdown_mvcm:.2f}")
print(f"tunnelling energy E00 {e00_ev * 1e3:.2f} meV (mass {light_mass} m_e)")
print(f"WKB exponent at metal Fermi level {wkb:.1f}; barrier/kT {barrier_ev / kt_ev:.1f}")
print(f"image-force lowering {lowering * hartree_ev:.4f} eV "
      f"at {image_position * bohr_nm:.2f} nm from the metal")
print(f"degeneracy measure N/Nc {N / Nc:.4f}")
print(f"neutral donors in bulk {100 * (1 - free / N):.1f} % "
      f"(depth {donor_depth_ev} eV); Fermi shift {kt_ev * np.log(N / free) * 1e3:.2f} meV")
print(f"interface holes at zero bias {holes / bohr_cm**3:.1e} cm^-3 (gap {gap_ev} eV)")
print(f"mean donor spacing {N**(-1 / 3) * bohr_nm:.1f} nm")
print("all assertions hold")
```

It prints:

```
Inputs (rough typical values, NiSi on n-type Si)
relative permittivity 11.7; doping 1.0e+17 cm^-3
barrier 0.65 eV; temperature 300 K; kT 0.0259 eV
density-of-states masses: electron 1.08, hole 1.0 m_e
conduction-band density of states 2.82e+19 cm^-3
bulk Fermi level below band edge 0.1458 eV
--- reverse bias 0.0 V
band bending V 0.5042 eV
depletion width W 80.75 nm
peak field 0.1249 MV/cm
charge Q 0.1294 uC/cm2
product QV 0.06522 uJ/cm2
field energy U 0.02174 uJ/cm2
charging work, integral V dQ 0.02174 uJ/cm2
share U/(QV) 0.33333
energy per transferred electron 0.1681 eV
wrong estimate QV/2 0.03261 uJ/cm2
differential capacitance 0.12830 uF/cm2
wrong estimate CV^2/2 0.01631 uJ/cm2
--- reverse bias 2.0 V
band bending V 2.5042 eV
depletion width W 179.95 nm
peak field 0.2783 MV/cm
charge Q 0.2883 uC/cm2
product QV 0.72200 uJ/cm2
field energy U 0.24067 uJ/cm2
charging work, integral V dQ 0.24067 uJ/cm2
share U/(QV) 0.33333
energy per transferred electron 0.8347 eV
wrong estimate QV/2 0.36100 uJ/cm2
differential capacitance 0.05757 uF/cm2
wrong estimate CV^2/2 0.18050 uJ/cm2
--- further checks at reverse bias
energy ratio, reverse to zero bias 11.069
bending at half the final charge 0.6260 eV
sheet-pair Coulomb energy 0.24067 uJ/cm2
mean local bending at donors 0.8347 eV
spacer/depleted thickness 0: U/(QV) 0.3333
spacer/depleted thickness 1: U/(QV) 0.4444
spacer/depleted thickness 10: U/(QV) 0.4921
--- neglected effects (reverse bias unless stated)
tail 300 K, 0 V bias, V 0.504 eV: shares of QV: field 0.3195, gas 0.0415, work 0.3610
tail 300 K, 2 V bias, V 2.504 eV: shares of QV: field 0.3302, gas 0.0095, work 0.3396
tail 400 K, 0 V bias, V 0.441 eV: shares of QV: field 0.3135, gas 0.0595, work 0.3730
tail 400 K, 2 V bias, V 2.441 eV: shares of QV: field 0.3291, gas 0.0127, work 0.3418
peak field / rough breakdown field of 0.6 MV/cm: 0.46
tunnelling energy E00 3.94 meV (mass 0.19 m_e)
WKB exponent at metal Fermi level 59.4; barrier/kT 25.1
image-force lowering 0.0585 eV at 1.05 nm from the metal
degeneracy measure N/Nc 0.0036
neutral donors in bulk 3.8 % (depth 0.045 eV); Fermi shift 0.99 meV
interface holes at zero bias 3.2e+11 cm^-3 (gap 1.12 eV)
mean donor spacing 21.5 nm
all assertions hold
```
